# Density at which remote charges break an electron sheet into puddles: a program that tests the result

```python
"""
Result under test: a gapped two-dimensional electron sheet, at distance d from
a plane of N random unit charges per area, breaks into puddles at mean density
    n_c = c * sqrt(N) / d,   c of order 0.1,
in the classical continuous-fluid model at low temperature.
Reduced units: length d, density 1/d^2, energy e^2/(4 pi eps0 kappa d).
s(r): linear density response to the charges (mean zero)
w(r): electron potential energy above the chemical potential, w >= 0
n(r) = n_mean + s + (|q|/2 pi) w, with n >= 0 and w*n = 0 everywhere.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfft2, irfft2, ifft2
from scipy.integrate import quad, dblquad
from scipy.ndimage import label
from scipy.optimize import nnls
from scipy.special import erfc

rng = np.random.default_rng(12345)


def image_density(r):
    return 1.0 / (2 * np.pi * (r * r + 1.0) ** 1.5)


def stiffness(cells, box, polar_length=0.0):
    """Half-Laplacian / 2 pi on the grid, in real-FFT layout."""
    h = box / cells
    kx = 2 * np.sin(np.pi * np.fft.fftfreq(cells)) / h
    ky = 2 * np.sin(np.pi * np.fft.rfftfreq(cells)) / h
    q = np.sqrt(kx[:, None] ** 2 + ky[None, :] ** 2)
    return (q + polar_length * q * q) / (2 * np.pi)


def linear_response(points, cells, box):
    """Density induced in a perfectly screening sheet by point charges."""
    k = 2 * np.pi * np.fft.fftfreq(cells, d=box / cells)
    phase_x = np.exp(-1j * np.outer(k, points[:, 0]))
    phase_y = np.exp(-1j * np.outer(k, points[:, 1]))
    spectrum = phase_x @ phase_y.T
    spectrum *= np.exp(-np.hypot(k[:, None], k[None, :]))
    spectrum[0, 0] = 0.0
    return ifft2(spectrum).real * cells**2 / box**2


def solve(base, symbol, steps):
    """Accelerated projected gradient for w; base = n_mean + s."""
    w = np.zeros_like(base)
    y, t, top = w, 1.0, symbol.max()
    for _ in range(steps):
        gradient = base + irfft2(symbol * rfft2(y), s=base.shape)
        new = np.maximum(y - gradient / top, 0.0)
        change = new - w
        if np.vdot(y - new, change) > 0:
            t, y = 1.0, new
        else:
            t_next = 0.5 * (1 + np.sqrt(1 + 4 * t * t))
            y = new + (t - 1) / t_next * change
            t = t_next
        w = new
    density = base + irfft2(symbol * rfft2(w), s=base.shape)
    return w, density


def spans(occupied):
    marks, _ = label(occupied)
    first, last = marks[0], marks[-1]
    return np.intersect1d(first[first > 0], last[last > 0]).size > 0


def threshold(response, symbol, scale=1.0, steps=120):
    """Mean density / scale at which the occupied area starts to span."""
    low, high = 0.0, 0.4
    for _ in range(6):
        middle = 0.5 * (low + high)
        w, _ = solve(middle * scale + response, symbol, steps)
        if spans(w == 0):
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


def linear_threshold(response, scale):
    low, high = -0.4, 0.4
    for _ in range(12):
        middle = 0.5 * (low + high)
        if spans(middle * scale + response > 0):
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


def mean_error(values):
    values = np.asarray(values)
    return values.mean(), values.std(ddof=1) / np.sqrt(len(values))


# Image density: its Coulomb potential must equal that of the outside charge.
def ring_integrand(rho, angle):
    return image_density(np.sqrt(1 + rho**2 + 2 * rho * np.cos(angle)))


potential, _ = dblquad(ring_integrand, 0, 2 * np.pi, 0, np.inf)
assert abs(potential - 1 / np.sqrt(2)) < 1e-5

# Variance of the linear response by random sampling of charges in a disc.
disc_radius, trials = 30.0, 2000
count = int(np.pi * disc_radius**2)
radii = disc_radius * np.sqrt(rng.random((trials, count)))
sampled_rms = image_density(radii).sum(axis=1).std()
formula_rms = np.sqrt(1 / (8 * np.pi))
assert abs(sampled_rms / formula_rms - 1) < 0.08  # sampling error near 2 %
del radii

# Solver against direct minimisation of the Coulomb energy with n >= 0.
small, small_box, small_mean = 16, 8.0, 0.1
small_points = small_box * rng.random((64, 2))
small_s = linear_response(small_points, small, small_box)
small_symbol = stiffness(small, small_box)
_, dual_density = solve(small_mean + small_s, small_symbol, 2000)
root = np.zeros_like(small_symbol)
root[small_symbol > 0] = small_symbol[small_symbol > 0] ** -0.5
size = small * small
matrix = np.empty((size + 1, size))
for j in range(size):
    unit = np.zeros(size)
    unit[j] = 1.0
    column = irfft2(root * rfft2(unit.reshape(small, small)),
                    s=(small, small))
    matrix[:size, j] = column.ravel()
weight = 1e4
matrix[size] = weight / size
target = np.append(matrix[:size] @ small_s.ravel(), weight * small_mean)
primal_density, _ = nnls(matrix, target, maxiter=20 * size)
solver_gap = np.abs(primal_density - dual_density.ravel()).max()
assert solver_gap < 1e-3
assert small_s.min() + small_mean < 0  # the constraint is really active

# Thresholds for N d^2 = 1, both signs of charge.
box, cells = 32.0, 64
symbol = stiffness(cells, box)
point_sets = [box * rng.random((int(box**2), 2)) for _ in range(16)]
fields = [linear_response(p, cells, box) for p in point_sets]
field_rms = np.sqrt(np.mean([np.mean(f * f) for f in fields]))
assert abs(field_rms / formula_rms - 1) < 0.08
plus = [threshold(f, symbol) for f in fields]
minus = [threshold(-f, symbol) for f in fields[:12]]
c_plus, err_plus = mean_error(plus)
c_minus, err_minus = mean_error(minus)
assert 0.05 < c_plus < 0.2 and 0.05 < c_minus < 0.2

# Same charges on a grid twice as fine.
fine_symbol = stiffness(128, box)
fine = [threshold(linear_response(p, 128, box), fine_symbol, steps=180)
        for p in point_sets[:5]]
c_fine, c_coarse = np.mean(fine), np.mean(plus[:5])
assert abs(c_fine - c_coarse) < 0.03

# Sixteen times more charges: the square-root law asks for the same c.
dense_fields = [linear_response(box * rng.random((16 * int(box**2), 2)),
                                cells, box) for _ in range(10)]
dense = [threshold(f, symbol, scale=4.0) for f in dense_fields]
c_dense, err_dense = mean_error(dense)
c_both = 0.5 * (c_plus + c_minus)
assert 0.6 < c_dense / c_both < 1.6  # a law linear in N would give 4
c_linear, err_linear = mean_error([linear_threshold(f, 4.0)
                                   for f in dense_fields])
assert abs(c_linear) < 0.5 * c_dense

# State at the threshold, and puddles at half of it.
wet_fractions, ridges, populations = [], [], []
for field, c_sample in zip(fields, plus):
    base = c_sample + field
    w, density = solve(base, symbol, 400)
    w_short, _ = solve(base, symbol, 120)
    assert density.min() > -1e-3
    assert np.abs(density[w > 0]).max() < 1e-3
    assert np.mean((w == 0) != (w_short == 0)) < 0.01
    assert base[w == 0].min() > -1e-3
    wet_fractions.append(np.mean(w == 0))
    ridges.append(w[w > 0].mean())
    w, density = solve(0.5 * c_plus + field, symbol, 300)
    marks, number = label(w == 0)
    held = np.bincount(marks.ravel(), weights=density.ravel())[1:]
    held *= (box / cells) ** 2
    populations.append(np.sum(held**2) / np.sum(held))

# Example in laboratory units (nm and eV inside the program).
charge_cm2, distance_nm = 1e12, 10.0
mass, degeneracy, oxide_constant = 0.5, 4, 3.9
gate_nm, sheet_polar_nm = 300.0, 4.0
hbn_in_plane, hbn_out_plane = 7.0, 3.5
kappa = 0.5 * (1 + oxide_constant)
bare_cm2 = np.sqrt(charge_cm2) / (distance_nm * 1e-7)
n_c_cm2 = c_plus * bare_cm2
n_c_nm2 = n_c_cm2 * 1e-14
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / kappa
hbar2_over_m = const.hbar**2 / (mass * const.m_e) / const.e * 1e18
states = degeneracy / (2 * np.pi * hbar2_over_m)
ridge_ev = np.mean(ridges) * coulomb / distance_nm
fermi_ev = n_c_nm2 / states
kt_ev = const.k * 300 / const.e


def rms_factor(length_nm):
    ratio = length_nm / distance_nm
    value, _ = quad(lambda x: 4 * x * np.exp(-2 * x) / (1 + ratio * x) ** 2,
                    0, 40)
    return np.sqrt(value)


cold_length = 1 / (2 * np.pi * coulomb * states)
warm_length = cold_length / (1 - np.exp(-fermi_ev / kt_ev))
gate = gate_nm / distance_nm
gate_value, _ = quad(lambda x: 4 * x * np.exp(-2 * x)
                     * (np.expm1(-2 * x * (gate - 1))
                        / np.expm1(-2 * x * gate)) ** 2, 1e-9, 40)
tunnel_exponent = 2 * distance_nm * np.sqrt(2 * ridge_ev / hbar2_over_m)


def lattice_energy(alpha):
    """Triangular electron lattice at unit density, energy per electron."""
    i, j = np.meshgrid(np.arange(-8, 9), np.arange(-8, 9))
    r = np.sqrt(2 / np.sqrt(3) * (i * i + i * j + j * j)).ravel()
    r = r[r > 0]
    g = 2 * np.pi * r
    return (0.5 * np.sum(erfc(alpha * r) / r)
            + np.pi * np.sum(erfc(g / (2 * alpha)) / g)
            - alpha / np.sqrt(np.pi) - np.sqrt(np.pi) / alpha)


lattice = lattice_energy(1.8)
assert abs(lattice - lattice_energy(2.5)) < 1e-9
corr_length = 0.75 * lattice / (2 * np.pi * np.sqrt(n_c_nm2))
corr_factor = 1 / (1 + corr_length / (2 * distance_nm))
bohr_nm = hbar2_over_m / coulomb
r_s = 1 / (np.sqrt(np.pi * n_c_nm2) * bohr_nm)

polar = sheet_polar_nm / kappa / distance_nm
polar_symbol = stiffness(cells, box, polar)
c_polar = np.mean([threshold(f, polar_symbol, steps=160)
                   for f in fields[:8]])
polar_ratio = c_polar / np.mean(plus[:8])

print(f"random charge density N: {charge_cm2:.1e} cm^-2")
print(f"distance d: {distance_nm:.0f} nm")
print(f"N d^2: {charge_cm2 * (distance_nm * 1e-7)**2:.2f}")
print(f"bare scale sqrt(N)/d: {bare_cm2:.2e} cm^-2")
print(f"linear rms coefficient, formula: {formula_rms:.4f}")
print(f"linear rms coefficient, sampled: {sampled_rms:.4f}")
print(f"linear rms density: {formula_rms * bare_cm2:.2e} cm^-2")
print(f"solver difference, two methods: {solver_gap:.1e} (units 1/d^2)")
print(f"box side: {box:.0f} d; samples: {len(plus)} (+), {len(minus)} (-)")
print(f"c, positive charges: {c_plus:.3f} +- {err_plus:.3f}")
print(f"c, negative charges: {c_minus:.3f} +- {err_minus:.3f}")
print(f"c, five samples, grid d/2: {c_coarse:.3f}")
print(f"c, same samples, grid d/4: {c_fine:.3f}")
print(f"c at N d^2 = 16: {c_dense:.3f} +- {err_dense:.3f}")
print(f"c, same charges, no depletion: {c_linear:.3f} +- {err_linear:.3f}")
print(f"threshold n_c, positive charges: {n_c_cm2:.2e} cm^-2")
print(f"threshold n_c, negative charges: {c_minus * bare_cm2:.2e} cm^-2")
print(f"threshold n_c, positive charges: {n_c_cm2 * 1e4:.2e} m^-2")
print(f"occupied area fraction at n_c: {np.mean(wet_fractions):.2f}")
print(f"mean dielectric constant: {kappa:.2f}")
print(f"mean energy in empty area at n_c: {ridge_ev * 1e3:.1f} meV")
print(f"electrons per puddle at n_c/2, this box: {np.mean(populations):.1f}")
print(f"electrons in area d^2 at n_c: {n_c_nm2 * distance_nm**2:.2f}")
print(f"mean electron spacing at n_c: {n_c_nm2**-0.5:.0f} nm")
print(f"mass: {mass} m_e; degeneracy: {degeneracy}")
print(f"Fermi energy at n_c: {fermi_ev * 1e3:.2f} meV")
print(f"Fermi temperature at n_c: {fermi_ev * const.e / const.k:.1f} K")
print(f"cold screening length: {cold_length:.3f} nm")
print(f"rms factor, cold screening: {rms_factor(cold_length):.3f}")
print(f"thermal energy at 300 K: {kt_ev * 1e3:.1f} meV")
print(f"ideal-gas screening length at 300 K: {warm_length:.1f} nm")
print(f"ideal-gas rms factor at 300 K: {rms_factor(warm_length):.2f}")
print(f"interaction parameter r_s at n_c: {r_s:.0f}")
print(f"electron lattice energy coefficient: {lattice:.4f}")
print(f"correlation screening length, mean density: {corr_length:.1f} nm")
print(f"correlation factor at q = 1/(2d): {corr_factor:.2f}")
print(f"tunnelling exponent, ridge of width d: {tunnel_exponent:.1f}")
print(f"gate distance: {gate_nm:.0f} nm")
print(f"rms factor from gate: {np.sqrt(gate_value):.4f}")
print(f"sheet polarisation length in vacuum: {sheet_polar_nm:.0f} nm")
print(f"n_c factor from sheet polarisation: {polar_ratio:.2f}")
print(f"hBN constants: {hbn_in_plane} in plane, {hbn_out_plane} across")
print(f"n_c factor for hBN half-space: "
      f"{np.sqrt(hbn_out_plane / hbn_in_plane):.2f}")
print("success")
```

Output:

```
random charge density N: 1.0e+12 cm^-2
distance d: 10 nm
N d^2: 1.00
bare scale sqrt(N)/d: 1.00e+12 cm^-2
linear rms coefficient, formula: 0.1995
linear rms coefficient, sampled: 0.1974
linear rms density: 1.99e+11 cm^-2
solver difference, two methods: 3.8e-06 (units 1/d^2)
box side: 32 d; samples: 16 (+), 12 (-)
c, positive charges: 0.104 +- 0.007
c, negative charges: 0.078 +- 0.008
c, five samples, grid d/2: 0.101
c, same samples, grid d/4: 0.099
c at N d^2 = 16: 0.095 +- 0.009
c, same charges, no depletion: 0.019 +- 0.013
threshold n_c, positive charges: 1.04e+11 cm^-2
threshold n_c, negative charges: 7.76e+10 cm^-2
threshold n_c, positive charges: 1.04e+15 m^-2
occupied area fraction at n_c: 0.48
mean dielectric constant: 2.45
mean energy in empty area at n_c: 55.1 meV
electrons per puddle at n_c/2, this box: 17.1
electrons in area d^2 at n_c: 0.10
mean electron spacing at n_c: 31 nm
mass: 0.5 m_e; degeneracy: 4
Fermi energy at n_c: 0.25 meV
Fermi temperature at n_c: 2.9 K
cold screening length: 0.065 nm
rms factor, cold screening: 0.994
thermal energy at 300 K: 25.9 meV
ideal-gas screening length at 300 K: 6.8 nm
ideal-gas rms factor at 300 K: 0.66
interaction parameter r_s at n_c: 68
electron lattice energy coefficient: -1.9605
correlation screening length, mean density: -7.3 nm
correlation factor at q = 1/(2d): 1.57
tunnelling exponent, ridge of width d: 17.0
gate distance: 300 nm
rms factor from gate: 0.9999
sheet polarisation length in vacuum: 4 nm
n_c factor from sheet polarisation: 1.01
hBN constants: 7.0 in plane, 3.5 across
n_c factor for hBN half-space: 0.71
success
```
